\section{What symmetry and dimensions fix}

The Bethe logarithm of the hydrogen ground state is a weighted mean of $\ln\omega$ over the excitation energies $\omega_n=E_n-E_0$ that the momentum operator can reach from the state $\psi$:
\begin{equation}
\ln k_0=\frac{1}{D}\sum_n w_n\ln(2\omega_n),\qquad
w_n=|\langle n|\mathbf p|\psi\rangle|^2\,\omega_n,\qquad D=\sum_n w_n .
\label{def}
\end{equation}
Hartree atomic units and an infinitely heavy nucleus are used throughout, the sum includes the continuum, and the factor 2 converts Hartree to Rydberg, so that $k_0$ is in Ry. Since $\psi$ is a scalar and $\mathbf p$ a vector of odd parity, only $l=1$ states contribute, and the problem is a single radial one.

Any finite scheme reaches only up to some highest excitation energy $E_{\max}$, and dimensional analysis gives the form of the error. Keep the nuclear charge $Z$ for the moment. With $\hbar=m=1$ every quantity is a power of a length $L$: an energy is $L^{-2}$, the strength $Z$ of the potential $-Z/r$ is $L^{-1}$, and $|\psi(0)|^2$ is $L^{-3}$. A very energetic electron must take its momentum from the nucleus, so at leading order the amplitude is proportional to the force strength $Z$ and to $\psi(0)$, and the final state is a free wave with no scale other than $\omega$. The continuum weight per unit energy $w(\omega)$ has the dimension of $p^2$, that is $L^{-2}$. Setting $w\propto Z^2|\psi(0)|^2\omega^{s}$ requires $-5-2s=-2$, so
\begin{equation}
w(\omega)\propto Z^2|\psi(0)|^2\,\omega^{-3/2}.
\end{equation}
The total weight is $D=2\pi Z|\psi(0)|^2$ (verified for $Z=1$ in Eq.~\eqref{Dval}), of dimension $L^{-4}$. The weight above $E_{\max}$, relative to $D$, is therefore of order $Z/\sqrt{E_{\max}}$, and the absolute error of $\ln k_0$ has the form
\begin{equation}
\delta=\ln k_0-\ln k_0^{\rm approx}\sim\frac{Z}{\sqrt{E_{\max}}}\times(\text{number, possibly times a logarithm}).
\label{form}
\end{equation}
Dimensions cannot say whether the logarithm $\ln(E_{\max}/k_0)$ appears, nor whether the coefficient is the same for all schemes. Both depend on the design, and so the highest energy alone does not determine the error. Equation~\eqref{form} describes only the error caused by the limited reach; a scheme that represents the lower energies poorly errs by more. What it does say is that, unless the leading error happens to cancel, and without extrapolation or an added correction for the tail, each further decimal digit costs a factor of about 100 or more in $E_{\max}$. From here on $Z=1$; for other $Z$ all exponents scale as $Z$, all energies as $Z^2$, and $k_0$ is measured in $Z^2\,$Ry.

The quantity \eqref{def} arises in the low-energy part of the electron self-energy. Second-order perturbation theory in the dipole coupling gives a shift proportional to $-\int_0^\Lambda dk\,k\sum_n|\langle n|\mathbf p|\psi\rangle|^2/(\omega_n+k)$, where $k$ is the photon energy. Writing $k/(\omega+k)=1-\omega/(\omega+k)$ separates a term proportional to $\langle p^2\rangle$, which renormalizes the mass, from $+\int_0^\Lambda dk\sum_n w_n/(\omega_n+k)\to\sum_n w_n\ln(\Lambda/\omega_n)$. The variable $k$ used below is this photon energy.

\section{The radial problem and its exact spectrum}

The ground state is $\psi=\chi_0(r)Y_{00}$ with $\chi_0=2e^{-r}$ and $E_0=-\tfrac12$. Because $\chi_0'=-\chi_0$, $\mathbf p\psi=-i\nabla\psi=i\hat{\mathbf r}\,\chi_0Y_{00}$. The $z$ component contains $\cos\theta\,Y_{00}=Y_{10}/\sqrt3$, and the three components each contribute one third of the same squared radial overlap. Hence $|\langle n|\mathbf p|\psi\rangle|^2$, summed over the magnetic substates of a level, is $c_n^2$ with $c_n=\langle R_n|\chi_0\rangle$ and $\langle f|g\rangle=\int_0^\infty fg\,r^2dr$. On $l=1$ radial functions $H-E_0$ acts as
\begin{equation}
AR=-\tfrac12\Big(R''+\frac{2}{r}R'\Big)+\Big(\frac1{r^2}-\frac1r+\frac12\Big)R .
\end{equation}
Its lowest eigenvalue is the $2p$ excitation, $-\tfrac18+\tfrac12=\tfrac38$, so $A$ is positive. Two applications of $A$ carry most of what follows. For $R=re^{-r}$ one has $R'=(1-r)e^{-r}$ and $R''=(r-2)e^{-r}$; for $R=e^{-r}$, $R'=-e^{-r}$ and $R''=e^{-r}$. Then
\begin{align}
A\,re^{-r}&=\Big[-\tfrac12\Big(r-4+\frac2r\Big)+\frac1r-1+\frac r2\Big]e^{-r}=e^{-r},\\
A\,e^{-r}&=\Big[-\tfrac12\Big(1-\frac2r\Big)+\frac1{r^2}-\frac1r+\frac12\Big]e^{-r}=\frac{e^{-r}}{r^2}.
\end{align}
With $\phi=2e^{-r}/r^2$ these read
\begin{equation}
A\,(r\chi_0)=\chi_0,\qquad A\chi_0=\phi .
\label{chain}
\end{equation}
The function $\phi$ is the Coulomb force times the ground state. It is not square integrable, but $\langle R|\phi\rangle=\int 2e^{-r}R\,dr$ is finite for every function used here. Equation \eqref{chain} gives three sum rules:
\begin{align}
D&=\langle\chi_0|A|\chi_0\rangle=\langle\chi_0|\phi\rangle=\int_0^\infty4e^{-2r}dr=2=2\pi|\psi(0)|^2,\label{Dval}\\
\sum_n c_n^2&=\langle\chi_0|\chi_0\rangle=1,\qquad
\sum_n\frac{2c_n^2}{3\omega_n}=\tfrac23\langle\chi_0|r\chi_0\rangle=\tfrac23\cdot\tfrac32=1 ,
\end{align}
using $|\psi(0)|^2=1/\pi$. The last is the Thomas--Reiche--Kuhn rule for the oscillator strengths $f_n=2c_n^2/(3\omega_n)$, in terms of which $w_n=\tfrac32\omega_n^2f_n$.

For hydrogen the overlaps are known in closed form, which provides a reference that owes nothing to a basis. Let $M(a;4;z)=\sum_m (a)_m z^m/[(4)_m\,m!]$. Integrating term by term with $\int r^{3+m}e^{-\lambda r}dr=3!\,(4)_m/\lambda^{4+m}$ leaves a binomial series:
\begin{equation}
\int_0^\infty r^3e^{-\lambda r}M(a;4;br)\,dr=\frac{6}{\lambda^4}\sum_m\frac{(a)_m}{m!}\Big(\frac b\lambda\Big)^m=\frac{6}{\lambda^4}\Big(1-\frac b\lambda\Big)^{-a}.
\label{kummer}
\end{equation}
The bound $np$ function is $R_n=\mathcal N_n\,re^{-r/n}M(2-n;4;2r/n)$. Its standard form $(2/n)^{3/2}[(n-2)!/(2n(n+1)!)]^{1/2}\rho e^{-\rho/2}L^{(3)}_{n-2}(\rho)$, with $\rho=2r/n$ and $L^{(3)}_{n-2}(0)=(n+1)!/[3!(n-2)!]$, gives $\mathcal N_n^2=(32/n^5)(1/2n)(n+1)n(n-1)/36=4(n^2-1)/(9n^5)$. With $\lambda=(n+1)/n$ and $1-b/\lambda=(n-1)/(n+1)$,
\begin{equation}
c_n=12\,\mathcal N_n\frac{n^4(n-1)^{n-2}}{(n+1)^{n+2}},\qquad
f_n=\frac{2c_n^2}{3\omega_n}=\frac{2^8n^5(n-1)^{2n-4}}{3(n+1)^{2n+4}},
\end{equation}
where $\omega_n=(n^2-1)/(2n^2)$ cancelled the factor $n^2-1$. In the continuum, $\omega=(1+\kappa^2)/2$ and the function normalized per Hartree is $rR=\sqrt{2/\pi\kappa}\,F_1$, with the regular Coulomb wave $F_1=C_1(\kappa r)^2e^{-i\kappa r}M(2+i/\kappa;4;2i\kappa r)$ and $C_1^2=\tfrac19(1+\kappa^{-2})(2\pi/\kappa)/(1-e^{-2\pi/\kappa})$. Now $\lambda=1+i\kappa$ and $1-b/\lambda=(1-i\kappa)/(1+i\kappa)=e^{-2i\theta}$ with $\theta=\arctan\kappa$; the series in \eqref{kummer} converges for small $\kappa$ and the result continues analytically. The modulus of $e^{2i\theta(2+i/\kappa)}$ is $e^{-2\theta/\kappa}$ and $|\lambda|^{-8}=(1+\kappa^2)^{-4}$, so
\begin{align}
c^2(\omega)&=\frac{2}{\pi\kappa}\,\kappa^4\,C_1^2\,\frac{144\,e^{-4\theta/\kappa}}{(1+\kappa^2)^4}
=\frac{64\,e^{-4\theta/\kappa}}{(1+\kappa^2)^3(1-e^{-2\pi/\kappa})},\\
w(\omega)&=\omega c^2=\frac{32\,e^{-4\theta/\kappa}}{(1+\kappa^2)^2(1-e^{-2\pi/\kappa})}.
\label{wcont}
\end{align}
For large $\kappa$, $\theta=\pi/2-1/\kappa+\dots$, so the numerator is $1-2\pi/\kappa+\dots$, and the last denominator is $(2\pi/\kappa)(1-\pi/\kappa+\dots)$. With $\kappa=\sqrt{2\omega}$ to the order kept,
\begin{equation}
w(\omega)=\frac{16}{\pi\kappa^3}\Big(1-\frac\pi\kappa+\dots\Big)=C\omega^{-3/2}-4\omega^{-2}+\dots,\qquad C=\frac{4\sqrt2}{\pi}=1.8006326 .
\label{tail}
\end{equation}
This is the power found from dimensions. At $\omega=10^{10}$ Ha the exact expression gives $w\,\omega^{3/2}=1.8005926$, below $C$ by the relative amount $\pi/\kappa=2.2\times10^{-5}$. The program used for the numerical values tests the $2p$ strength and the continuum strength at $\kappa=1$ against direct radial quadrature and the three sum rules against the summed spectrum. The same summation gives
\begin{equation}
\ln k_0=2.984128555765,\qquad k_0=19.769267\ \text{Ry}=268.975\ \text{eV}.
\end{equation}
The mean excitation lies about twenty times above the ionization energy of 1 Ry, which reflects the slow $\omega^{-3/2}$ tail.

\section{First failure: cutting the spectrum}

The most direct scheme keeps all states below an energy $W$ in both sums of \eqref{def}. From the leading term of \eqref{tail}, the omitted parts are
\begin{align}
t_D&=\int_W^\infty C\omega^{-3/2}d\omega=\frac{2C}{\sqrt W},\\
t_N&=\int_W^\infty C\omega^{-3/2}\ln(2\omega)\,d\omega=\frac{2C}{\sqrt W}\ln(2W)+\int_W^\infty 2C\omega^{-3/2}d\omega=\frac{2C}{\sqrt W}\big[\ln(2W)+2\big],
\end{align}
the second by parts. The error of the truncated ratio is
\begin{equation}
\delta_{\rm cut}=\ln k_0-\frac{D\ln k_0-t_N}{D-t_D}=\frac{t_N-t_D\ln k_0}{D-t_D}
\simeq\frac{C}{\sqrt W}\big[\ln(2W)+2-\ln k_0\big],
\label{cut}
\end{equation}
to leading order in $W^{-1/2}$, with $D=2$. The logarithm allowed by \eqref{form} is present. Dropping the tail and renormalizing amounts to moving the weight $t_D$ from energies near $W$ down to the mean energy $k_0$, at the price $\ln(2W/k_0)$. A scheme that keeps the total weight and only moves the tail down to the top of its spectrum would pay $\int_W^\infty w\ln(\omega/W)\,d\omega=4C/\sqrt W$ in the numerator, with no logarithm. Keeping $D$ exact is therefore a convenient way to avoid the logarithm, though a deficit in $D$ that vanishes fast enough avoids it too.

\section{Pseudostates, and the function that keeps $D$ exact}

Replace the spectrum by the eigenvalues $\omega_n$ and orthonormal eigenvectors $|n\rangle$ of $A$ in a finite basis. They satisfy $\langle n|A|f\rangle=\omega_n\langle n|f\rangle$ for every $f$ in the span of the basis; for other functions this is not guaranteed. Take functions $r^ie^{-\alpha r}$. For the pair $(i,\alpha)$, $(j,\beta)$ put $n=i+j$ and $I_p=p!/(\alpha+\beta)^{p+1}$. Integrating the kinetic term by parts gives $\tfrac12\int R_1'R_2'\,r^2dr$, the boundary term $r^2R_1R_2'$ vanishing at the origin for all $i,j\ge0$. With $R'=(i/r-\alpha)R$ the product is $[ij/r^2-(i\beta+j\alpha)/r+\alpha\beta]R_1R_2$, and the centrifugal term adds $I_n$:
\begin{align}
S_{12}&=I_{n+2},\\
A_{12}&=\tfrac12\big[(ij+2)I_n-(i\beta+j\alpha)I_{n+1}+\alpha\beta I_{n+2}\big]-I_{n+1}+\tfrac12I_{n+2}.
\label{elements}
\end{align}
One off-diagonal element is tested in the program against quadrature of the differential operator.

True $p$ waves vanish as $r$ at the origin, which suggests $i\ge1$. That choice excludes $\chi_0$. To see the consequence, define weights in three forms,
\begin{equation}
w_n^{L}=\omega_n^3\langle n|r\chi_0\rangle^2,\qquad w_n^{V}=\omega_n\langle n|\chi_0\rangle^2,\qquad w_n^{A}=\langle n|\phi\rangle^2/\omega_n ,
\end{equation}
called length, velocity and acceleration. For exact states \eqref{chain} makes them equal. For pseudostates, $\langle n|\chi_0\rangle=\langle n|A|r\chi_0\rangle=\omega_n\langle n|r\chi_0\rangle$ holds if $r\chi_0$ is in the basis, and $\langle n|\phi\rangle=\langle n|A|\chi_0\rangle=\omega_n\langle n|\chi_0\rangle$ holds if $\chi_0$ is. A basis with $i\ge1$ that contains $re^{-r}$ thus has $w^L=w^V$, while nothing guarantees that $w^A$ agrees with them. In a ten-function basis of that kind (exponents $1,4,16,64$ with $4,3,2,1$ powers starting at $i=1$) the length and velocity forms give $D=1.975091$ and $\ln k_0=2.855555$, and the acceleration form gives $D=1.981106$ and $\ln k_0=2.872887$. The sum rule is broken and the answer depends on the form.

The functions with $i=0$ are admissible although they do not vanish at the origin as true $p$ waves do: $I_0$ is finite, so their energy is finite. They allow $\chi_0$ into the basis, and with it an exact $D$. When $\chi_0$ is in the basis, completeness of the pseudostates within the span gives
\begin{equation}
\sum_nw_n=\sum_n\langle\chi_0|n\rangle\omega_n\langle n|\chi_0\rangle=\langle\chi_0|A|\chi_0\rangle=D
\end{equation}
for every basis size. With the same four exponents and powers starting at $i=0$, again ten functions, all three forms give $2.9657634922$; the program asserts their agreement and $D=2$ to $10^{-30}$. The smallest case is the single function $e^{-r}$: $I_0=\tfrac12$, $I_1=I_2=\tfrac14$, $A_{11}=\tfrac12(1+\tfrac14)-\tfrac14+\tfrac18=\tfrac12$, so $\omega=A_{11}/S_{11}=2$ and the estimate is $\ln4=1.386294$.

\section{The error as a variational deficit}

From now on $\chi_0$ is in the basis and the subscript $b$ marks basis sums. The identity $\ln\omega=\int_0^\infty dk\,[1/(1+k)-1/(\omega+k)]$ follows from the antiderivative $\ln[(1+k)/(\omega+k)]$, which is $0$ at infinity and $-\ln\omega$ at $k=0$. Summing with weights $w_n$ and defining $F(k)=\sum_nw_n/(\omega_n+k)$,
\begin{equation}
\sum_nw_n\ln(2\omega_n)=D\ln2+\int_0^\infty dk\Big[\frac{D}{1+k}-F(k)\Big].
\end{equation}
The exact and the basis sums share the same $D$, so these terms cancel in the difference:
\begin{equation}
D\,\delta=\int_0^\infty dk\,\big[F_b(k)-F(k)\big].
\label{dF}
\end{equation}
Use $1/(\omega+k)=1/k-\omega/[k(\omega+k)]$ and $w_n\omega_n=\langle n|\phi\rangle^2$, valid for exact states and for pseudostates alike:
\begin{equation}
F(k)=\frac Dk-\frac{J(k)}{k},\qquad J(k)=\sum_n\frac{\langle n|\phi\rangle^2}{\omega_n+k},\qquad
D\,\delta=\int_0^\infty\frac{dk}{k}\,\big[J(k)-J_b(k)\big].
\label{dJ}
\end{equation}
The integral converges at $k=0$ because $J(0)=J_b(0)=D$.

Let $\eta_k=(A+k)^{-1}\phi$, so that $J=\langle\phi|\eta_k\rangle$. For any trial function of finite energy consider the Hylleraas functional $\Phi[\eta]=2\langle\eta|\phi\rangle-\langle\eta|A+k|\eta\rangle$. Substituting $\phi=(A+k)\eta_k$ and completing the square,
\begin{equation}
\Phi[\eta]=J(k)-\langle\eta-\eta_k|A+k|\eta-\eta_k\rangle\le J(k),
\end{equation}
since $A+k>0$ for $k\ge0$. Within the basis, $\eta=\sum x_n|n\rangle$ gives $\Phi=\sum_n[2x_n\langle n|\phi\rangle-(\omega_n+k)x_n^2]$, whose maximum, at $x_n=\langle n|\phi\rangle/(\omega_n+k)$, is $J_b(k)$. Hence $J_b\le J$ and $F_b\ge F$ at every $k>0$, and enlarging the basis can only raise $J_b$. By \eqref{dJ} the pseudostate value is a lower bound to $\ln k_0$ that rises monotonically in nested bases. The program asserts both properties along all its sequences, and the pointwise inequality at $k=50$ Ha for a six-function basis, where $F_b=0.029389202$ and $F=0.029368831$. At $k=0$ the same functional explains the deficit found for $i\ge1$: $\sum w_n^A$ is the maximum of $\Phi$ over a space that lacks the maximizer $\eta_0=\chi_0$, so it is below 2.

The argument rests on $A+k>0$ and on $\chi_0$ lying in the basis. For an excited state with lower $p$ levels, some $\omega_n$ and $w_n$ are negative, $A+k$ is indefinite for small $k$, and this proof of the bound no longer applies. For an atom with several electrons, $\psi$ is approximate, the relations \eqref{chain} hold only approximately, and neither the equality of the three forms nor the bound is guaranteed.

\section{What the basis has to represent}

Equation \eqref{dJ} states the task: represent $\eta_k$ for all $k$. For large $k$ the relevant region is $r\sim1/\lambda$ with $\lambda=\sqrt{2k}$. There $1/r$ and $\tfrac12$ are small against $1/r^2$ and $k$, and $e^{-r}\to1$. With $x=\lambda r$ and $\eta_k(r)=h(x)$, every term of $(A+k)\eta_k=\phi$ carries $\lambda^2$, and
\begin{equation}
-\tfrac12\Big(h''+\frac2xh'\Big)+\frac{h}{x^2}+\frac h2=\frac{2}{x^2}.
\end{equation}
The function $4/x^2$ is a particular solution: $h''+2h'/x=(24-16)/x^4$, so the first two terms give $-4/x^4+4/x^4=0$ and the third gives $2/x^2$. The decaying homogeneous solution is $(1+x)e^{-x}/x^2$: for $u=xh=e^{-x}(1+1/x)$ one finds $u''=e^{-x}(1+1/x+2/x^2+2/x^3)=(1+2/x^2)u$. Finite energy requires the $x^{-2}$ poles to cancel, so
\begin{equation}
h(x)=\frac{4\,[1-(1+x)e^{-x}]}{x^2}=4\int_0^1t\,e^{-tx}dt,\qquad
\eta_k(r)\simeq\frac{4}{\lambda^2}\int_0^\lambda\alpha^2e^{-\alpha r}\,d\ln\alpha .
\label{eta}
\end{equation}
Three things follow. First, $h(0)=2\neq0$, which is the reason for the $i=0$ functions. Second, $\eta_k$ is a superposition of exponentials with all exponents up to $\lambda=\sqrt{2k}$; the lower end is replaced in the real atom by $\alpha\sim1$, since for $r\gg1/\lambda$ the solution goes over into $\phi/k\propto e^{-r}/r^2$. Since the solutions for different $k$ differ only by a change of scale, which is a shift in $\ln\alpha$, a set of exponents uniform in $\ln\alpha$ treats all $k$ alike. Third, because $[1-(1+x)e^{-x}]/x^2$ is the derivative of $-(1-e^{-x})/x$, its integral over $(0,\infty)$ is 1, and
\begin{equation}
J(k)\simeq\int_0^\infty2h(\lambda r)\,dr=\frac8\lambda=\frac{4\sqrt2}{\sqrt k}.
\label{Jas}
\end{equation}
The spectral tail gives the same: with $\omega=kt^2$, $\int_0^\infty C\omega^{-1/2}d\omega/(\omega+k)=(2C/\sqrt k)\int_0^\infty dt/(1+t^2)=\pi C/\sqrt k$ and $\pi C=4\sqrt2=5.656854$. The term $-4\omega^{-2}$ of \eqref{tail} adds $-4\int d\omega/[\omega(\omega+k)]\simeq-4\ln k/k$. At $k=10^{10}$ Ha the exact spectrum gives $\sqrt k\,J=5.655976$, lower by $8.8\times10^{-4}$, against $4\ln k/\sqrt k=9.2\times10^{-4}$; the remainder is of the size of a term $1/\sqrt k$ without a logarithm.

A finite basis cannot follow \eqref{Jas} indefinitely. For $k\gg E_{\max}$, $J_b\to M_2/k$ with
\begin{equation}
M_2=\sum_{n\in b}w_n\omega_n=\sum_{n\in b}\langle n|\phi\rangle^2 ,
\end{equation}
the squared norm of the projection of $\phi$ on the basis. The exact counterpart diverges.

\section{A floor under the error}

The integrand of \eqref{dF} is non-negative, so the part above any $K\ge0$ is a lower bound. The numbers $w_n/D$ are non-negative and sum to one, and $1/(\omega+k)$ is convex in $\omega$, so Jensen's inequality gives $F_b(k)\ge D/(k+m)$ with $m=M_2/D$. Integrating up to $\Lambda$,
\begin{equation}
\int_K^\Lambda\Big[\frac{D}{k+m}-F\Big]dk=D\ln\frac{\Lambda+m}{K+m}-\sum_nw_n\ln\frac{\omega_n+\Lambda}{\omega_n+K}.
\end{equation}
The upper-limit terms combine to $D\ln(1+m/\Lambda)-\sum w_n\ln(1+\omega_n/\Lambda)$, which vanishes as $\Lambda\to\infty$. Therefore, for every $K\ge0$,
\begin{equation}
\delta\ \ge\ B(K)=\frac1D\Big[\sum_{\rm exact}w_n\ln(\omega_n+K)-D\ln(K+M_2/D)\Big].
\label{B}
\end{equation}
For large $K$, $\sum w_n\ln(1+\omega_n/K)=\int_K^\infty J\,dk/k$, as differentiation with respect to $K$ confirms, and \eqref{Jas} gives $8\sqrt2/\sqrt K$. Also $D\ln(1+m/K)\simeq M_2/K$. With $y=K^{-1/2}$, $DB\simeq8\sqrt2\,y-M_2y^2$, maximal at $y=4\sqrt2/M_2$, where $DB=32/M_2$. At that $K$ the ratio $m/K$ is of order $1/M_2$, which justifies the expansion for large $M_2$, and
\begin{equation}
B\to\frac{16}{M_2}\qquad(M_2\to\infty).
\label{B16}
\end{equation}
The rigorous statement is \eqref{B}; $16/M_2$ is its limit and is not itself a bound at finite size: for the single function $e^{-r}$, $M_2=4$ and $16/M_2=4$ exceeds the actual error $1.60$. In two cases evaluated numerically, with $M_2=1.13\times10^3$ and $M_2=4.85\times10^6$, it exceeds $B$ by $3\%$ and by $2\times10^{-5}$ of $B$.

It remains to bound $M_2$ by $E_{\max}$. Let $R$ be the normalized projection of $\phi$ on the basis and $u=rR$, so $\sqrt{M_2}=\langle R|\phi\rangle=\int2e^{-r}u\,dr/r$ and $\langle R|A|R\rangle\le E_{\max}$. The radial kinetic term is non-negative and $r^{-2}-r^{-1}+\tfrac12=\tfrac12r^{-2}+\tfrac12(r^{-1}-1)^2\ge\tfrac12r^{-2}$, so $\int u^2r^{-2}dr\le2E_{\max}$. Split the overlap at $\rho$, drop $e^{-r}\le1$, and apply the Cauchy--Schwarz inequality to each part:
\begin{equation}
\sqrt{M_2}\le2\sqrt\rho\,\Big(\int\frac{u^2}{r^2}dr\Big)^{1/2}+2\Big(\int_\rho^\infty\frac{dr}{r^2}\Big)^{1/2}\le2\sqrt{2E_{\max}\rho}+\frac{2}{\sqrt\rho}.
\end{equation}
The choice $\rho=(2E_{\max})^{-1/2}$ makes both terms equal to $2(2E_{\max})^{1/4}$, so $M_2\le16\sqrt{2E_{\max}}$. (The same estimate shows that $\langle\eta|\phi\rangle$ is finite for any square-integrable $\eta$ of finite energy, which the functional $\Phi$ needs.) Replacing $M_2$ in \eqref{B} by a larger number only lowers $B$, so for any basis that contains $\chi_0$,
\begin{equation}
\delta\,\sqrt{E_{\max}}\ \ge\ \frac1{\sqrt2}\,[1+o(1)]\qquad(E_{\max}\to\infty).
\label{floor}
\end{equation}
This is a lower bound on the error and not its value. No such basis converges faster than $E_{\max}^{-1/2}$ asymptotically, and nothing yet says that a given basis reaches this rate.

Any basis that contains $\chi_0$ keeps $D$ exact and gives a lower bound to $\ln k_0$, with an error that asymptotically can fall no faster than $E_{\max}^{-1/2}$. It remains to find out whether particular bases reach this rate, and to test them in numbers.

Numerical values quoted here were computed with a short program.
